# Static polarizability from a Lanczos continued fraction that survives nuclear singularities: a numerical check

```python
"""
Static polarizability of one electron as a Lanczos continued fraction.

Result under test: with A = H - E0 and f = (dipole coordinate) * psi0,
alpha = 2 <f|A^-1|f> is approached from below by the convergents of the
continued fraction built by a Lanczos recursion started from f.
For point nuclei in continuous space the plain recursion has only two
finite convergents; the recursion in the metric K = T - E0 converges.

Symbols: T kinetic energy, V potential, S overlap, E0 ground energy,
M metric of the recursion (S: plain, K: kinetic metric), R bond length.
Internal units: hbar = m = e = 4 pi eps0 = 1; H2+ results are converted.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import laguerre, legendre
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import (block_diag, cho_factor, cho_solve, eigh,
                          eigh_tridiagonal)
from pyscf import gto


def lanczos(A, M, b, steps):
    """Return b.M^-1.b, diagonal and squared off-diagonal coefficients."""
    factor = cho_factor(M)
    q = cho_solve(factor, b)
    weight = b @ q
    vectors = [q / np.sqrt(weight)]
    diag, off2 = [], []
    for _ in range(steps):
        Aq = A @ vectors[-1]
        diag.append(vectors[-1] @ Aq)
        w = cho_solve(factor, Aq)
        basis = np.array(vectors)
        for _ in range(2):
            w = w - basis.T @ (basis @ (M @ w))
        norm2 = w @ (M @ w)
        off2.append(norm2)
        vectors.append(w / np.sqrt(norm2))
    return weight, np.array(diag), np.array(off2)


def convergents(weight, diag, off2):
    """Polarizability from the continued fraction cut at each level."""
    values = []
    for n in range(1, len(diag) + 1):
        tail = diag[n - 1]
        for k in range(n - 2, -1, -1):
            tail = diag[k] - off2[k] / tail
        values.append(2 * weight / tail)
    return np.array(values)


def tridiagonal(diag, off2, n):
    off = np.sqrt(off2[:n - 1])
    return np.diag(diag[:n]) + np.diag(off, 1) + np.diag(off, -1)


def steps_to(values, limit, fraction):
    """First level whose relative shortfall is below the given fraction."""
    good = values > (1 - fraction) * limit
    assert good.any()
    return int(np.argmax(good)) + 1


# ---------- hydrogen atom: exact moments of the plain recursion ----------
r = sp.symbols("r", positive=True)


def radial_A(u):
    return sp.simplify(-sp.diff(u, r, 2) / 2 + u / r**2 - u / r + u / 2)


def inner(u, v):
    return sp.Rational(4, 3) * sp.integrate(sp.expand(sp.simplify(u * v)),
                                            (r, 0, sp.oo))


f0 = r**2 * sp.exp(-r)
f1 = radial_A(f0)
f2 = radial_A(f1)
mu = [inner(f0, f0), inner(f0, f1), inner(f1, f1), inner(f1, f2)]
psi = sp.exp(-r) / sp.sqrt(sp.pi)
pz2 = sp.integrate(4 * sp.pi * r**2 * sp.diff(psi, r)**2 / 3, (r, 0, sp.oo))
curvature = 4 * sp.pi / 3 * psi.subs(r, 0)**2
assert sp.simplify(mu[1] - sp.Rational(1, 2)) == 0
assert sp.simplify(mu[2] - pz2) == 0
assert sp.simplify(mu[3] - curvature / 2) == 0
# radial integrand f2^2 grows as 1/r^2 at r = 0: fourth moment diverges
assert sp.limit(r**2 * f2**2, r, 0) == 1
rhs = sp.Matrix([mu[0], mu[1]])
gram = sp.Matrix([[mu[1], mu[2]], [mu[2], mu[3]]])
h_two = sp.simplify(2 * (rhs.T * gram.inv() * rhs)[0])
closed_two = 2 * (mu[0]**2 * mu[3] - 2 * mu[0] * mu[1] * mu[2] + mu[1]**3) \
    / (mu[1] * mu[3] - mu[2]**2)
assert sp.simplify(h_two - closed_two) == 0
h_one = 4 * mu[0]**2
response = (r**2 + r**3 / 2) * sp.exp(-r)
assert sp.simplify(radial_A(response) - f0) == 0
h_exact = 2 * inner(f0, response)
assert h_one < h_two < h_exact

print("HYDROGEN ATOM, polarizability in units of 4 pi eps0 a0^3")
print("moments mu0..mu3 (atomic units):", *mu)
print(f"plain convergents 1, 2: {float(h_one):.4f} {float(h_two):.4f}")
print(f"exact value: {float(h_exact):.4f}")

# ---------- hydrogen atom on radial grids of decreasing spacing ----------
third, needed = [], []
for h in (0.1, 0.05, 0.025):
    x = h * np.arange(1, int(round(20 / h)))
    size = len(x)
    kinetic = (np.diag(1 / h**2 + 1 / x**2)
               - np.diag(np.full(size - 1, 0.5 / h**2), 1)
               - np.diag(np.full(size - 1, 0.5 / h**2), -1))
    K = kinetic + 0.5 * np.eye(size)
    A = K - np.diag(1 / x)
    b = np.sqrt(4 * h / 3) * x**2 * np.exp(-x)
    limit = 2 * b @ np.linalg.solve(A, b)
    plain = convergents(*lanczos(A, np.eye(size), b, min(300, size - 5)))
    third.append(plain[2])
    needed.append(steps_to(plain, limit, 0.01))
    print(f"grid {h:.3f} a0: limit {limit:.4f}, plain level 3 "
          f"{plain[2]:.4f}, levels to 1%: {needed[-1]}")
gap = np.abs(np.array(third) - float(h_two))
assert gap[0] > gap[1] > gap[2] and gap[2] < 0.025
assert needed[0] < needed[1] < needed[2]
assert abs(limit - float(h_exact)) < 5e-3      # grid error of order h^2
h_kin = convergents(*lanczos(A, K, b, 2))
assert abs(h_kin[0] - 49 / 11) < 5e-3 and abs(h_kin[1] - 4.5) < 5e-3
levels = eigh(A, K, eigvals_only=True, subset_by_index=[0, 2])
assert np.allclose(levels, [1 / 2, 2 / 3, 3 / 4], atol=3e-3)
print(f"kinetic metric, convergents 1, 2: {h_kin[0]:.4f} {h_kin[1]:.4f}")
print("kinetic metric, lowest eigenvalues:", *np.round(levels, 4))


# ---------- H2+ in prolate spheroidal coordinates ----------
class Block:
    """Products of Laguerre (xi) and Legendre (eta) functions."""

    def __init__(self, a, n_xi, n_eta, parity, m):
        beta = 1.5 * a
        t, wt = laguerre.laggauss(40)
        self.xi, self.wxi = 1 + t / (2 * beta), wt / (2 * beta)
        self.eta, self.weta = legendre.leggauss(40)
        xi, eta = self.xi, self.eta
        gx, ge = (xi**2 - 1)**(m / 2), (1 - eta**2)**(m / 2)
        dgx = m * xi * (xi**2 - 1)**(m / 2 - 1)
        dge = -m * eta * (1 - eta**2)**(m / 2 - 1)
        eye = np.eye(n_xi)
        L = laguerre.lagval(t, eye)
        dL = laguerre.lagval(t, laguerre.lagder(eye))
        self.F = gx * L
        dF = dgx * L + gx * (2 * beta * dL - beta * L)
        eye = np.eye(2 * n_eta + 1)
        pick = parity + 2 * np.arange(n_eta)
        P = legendre.legval(eta, eye)[pick]
        dP = legendre.legval(eta, legendre.legder(eye))[pick]
        self.G = ge * P
        dG = dge * P + ge * dP

        def X(w, u=self.F):
            return (u * w * self.wxi) @ u.T

        def Y(w, u=self.G):
            return (u * w * self.weta) @ u.T

        self.S = a**3 * (np.kron(X(xi**2), Y(1)) - np.kron(X(1), Y(eta**2)))
        self.T = a / 2 * (np.kron(X(xi**2 - 1, dF), Y(1))
                          + np.kron(X(1), Y(1 - eta**2, dG)))
        if m:
            self.T += a / 2 * m**2 * (
                np.kron(X(1 / (xi**2 - 1)), Y(1))
                + np.kron(X(1), Y(1 / (1 - eta**2))))
        self.V = -2 * a**2 * np.kron(X(xi), Y(1))


def dipole(g, e, a, axis):
    """Dipole coordinate between ground block g and response block e."""
    xi, eta = g.xi, g.eta
    if axis == "parallel":
        px, pe, factor = xi, eta, a**4
    else:
        px, pe = np.sqrt(xi**2 - 1), np.sqrt(1 - eta**2)
        factor = a**4 / np.sqrt(2)

    def X(w):
        return (g.F * w * g.wxi) @ e.F.T

    def Y(w):
        return (g.G * w * g.weta) @ e.G.T

    return factor * (np.kron(X(px * xi**2), Y(pe))
                     - np.kron(X(px), Y(pe * eta**2)))


def molecule(R, n_xi=10, n_eta=6):
    a = R / 2
    g = Block(a, n_xi, n_eta, 0, 0)
    energy, C = eigh(g.T + g.V, g.S)
    E0, ground = energy[0], C[:, 0]
    out = {}
    for axis, parity, m in (("parallel", 1, 0), ("perpendicular", 0, 1)):
        e = Block(a, n_xi + 2, n_eta, parity, m)
        D = dipole(g, e, a, axis)
        A = e.T + e.V - E0 * e.S
        b = D.T @ ground
        out[axis] = dict(A=A, K=e.T - E0 * e.S, S=e.S, b=b, D=D, e=e,
                         alpha=2 * b @ np.linalg.solve(A, b))
    return E0, g, out


a0 = const.physical_constants["Bohr radius"][0]
au_alpha = const.physical_constants[
    "atomic unit of electric polarizability"][0]
au_field = const.physical_constants["atomic unit of electric field"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
unit = au_alpha / 1e-41
bond_nm = 0.106
R = bond_nm * 1e-9 / a0
E0, g, mol = molecule(R)
E_big, _, mol_big = molecule(R, 13, 7)
assert abs(E_big - E0) < 1e-6

# independent Gaussian-basis calculation, sum over states
gm = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]], unit="Bohr",
           charge=1, spin=1, basis="aug-cc-pvqz", verbose=0)
eg, cg = eigh(gm.intor("int1e_kin") + gm.intor("int1e_nuc"),
              gm.intor("int1e_ovlp"))
pos = gm.intor("int1e_r")
gauss = {}
for axis, k in (("parallel", 2), ("perpendicular", 0)):
    amp = cg[:, 1:].T @ pos[k] @ cg[:, 0]
    gauss[axis] = 2 * np.sum(amp**2 / (eg[1:] - eg[0]))
assert -1e-8 < eg[0] - E0 < 1e-3

print("H2+ MOLECULE, polarizability in 1e-41 C m^2/V")
print(f"bond length: {bond_nm:.3f} nm")
print(f"electronic energy: {E0 * hartree_eV:.5f} eV")
first = {}
for axis, d in mol.items():
    A, K, S, b, exact = d["A"], d["K"], d["S"], d["b"], d["alpha"]
    assert abs(mol_big[axis]["alpha"] / exact - 1) < 1e-5
    assert abs(gauss[axis] / exact - 1) < 0.01   # Gaussian basis error

    # finite-field energies, with the next order in the field removed
    def field_alpha(F):
        H = np.block([[g.T + g.V, F * d["D"]],
                      [F * d["D"].T, d["e"].T + d["e"].V]])
        low = eigh(H, block_diag(g.S, S), eigvals_only=True,
                   subset_by_index=[0, 0])[0]
        return 2 * (E0 - low) / F**2
    weak, strong = field_alpha(0.004), field_alpha(0.008)
    assert abs((4 * weak - strong) / 3 / exact - 1) < 1e-4
    if axis == "parallel":
        gamma = 12 * (strong - weak) / (0.008**2 - 0.004**2)

    w_s, d_s, o_s = lanczos(A, S, b, 60)
    w_k, d_k, o_k = lanczos(A, K, b, 12)
    plain, kin = convergents(w_s, d_s, o_s), convergents(w_k, d_k, o_k)
    assert abs(w_s * d_s[0] - 0.5) < 1e-5        # sum rule
    assert abs(plain[0] / (4 * w_s**2) - 1) < 1e-4
    for values in (plain, kin):
        assert np.all(np.diff(values) > -1e-9)
        assert np.all(values < exact + 1e-9)
    assert abs(kin[7] / exact - 1) < 1e-6

    spectrum = eigh(A, K, eigvals_only=True)
    low = spectrum[0]
    assert low > 0 and spectrum[-1] < 1
    rho = (1 - np.sqrt(low)) / (1 + np.sqrt(low))
    upper = []
    for n in range(1, 7):
        Tn = tridiagonal(d_k, o_k, n)
        corner = np.linalg.solve(Tn, np.eye(n)[0])[-1]
        upper.append(kin[n - 1] + 2 * w_k * o_k[n - 1] * corner**2 / low)
        gain = 2 * w_k * np.prod(o_k[:n]) / (
            np.linalg.det(Tn) * np.linalg.det(tridiagonal(d_k, o_k, n + 1)))
        assert abs(gain - (kin[n] - kin[n - 1])) < 1e-10
        assert upper[-1] > exact - 1e-9
        assert exact - kin[n - 1] < 4 * rho**(2 * n) * exact + 1e-9
    n_s, n_k = steps_to(plain, exact, 1e-3), steps_to(kin, exact, 1e-3)
    assert n_k < n_s
    first[axis] = (plain[0], kin[0])

    print(f"{axis}: direct solve {exact * unit:.5f}")
    print(f"  finite field {(4 * weak - strong) / 3 * unit:.5f}, "
          f"Gaussian basis {gauss[axis] * unit:.4f}")
    print(f"  mean square coordinate: {w_s * (a0 * 1e9)**2:.6f} nm^2")
    print(f"  kinetic metric: lambda_min {low:.4f}, rho {rho:.4f}")
    print("  level: plain (in this basis), kinetic metric, upper bound")
    for n in range(5):
        print(f"  {n + 1}: {plain[n] * unit:.5f} {kin[n] * unit:.5f} "
              f"{upper[n] * unit:.5f}")
    print(f"  levels to 0.1% in this basis: plain {n_s}, kinetic metric {n_k}")


def mean(par, perp):
    return (par + 2 * perp) / 3


iso = mean(mol["parallel"]["alpha"], mol["perpendicular"]["alpha"])
print(f"orientation mean: {iso * unit:.4f} (1e-41 C m^2/V)")
print(f"orientation mean as volume: {iso * (a0 * 1e10)**3:.4f} angstrom^3")

# ---------- neglected effects: zero-point vibration, strong field ----------
bonds = np.linspace(0.8, 4.4, 19)
curve, par, perp = [], [], []
for bond in bonds:
    energy, _, m_R = molecule(bond)
    curve.append(energy + 1 / bond)
    par.append(m_R["parallel"]["alpha"])
    perp.append(m_R["perpendicular"]["alpha"])
fine = np.linspace(bonds[0], bonds[-1], 1001)[1:-1]
step = fine[1] - fine[0]
reduced = const.m_p / const.m_e / 2
potential = CubicSpline(bonds, curve)(fine)
_, vib = eigh_tridiagonal(potential + 1 / (reduced * step**2),
                          np.full(len(fine) - 1, -0.5 / (reduced * step**2)),
                          select="i", select_range=(0, 0))
prob = vib[:, 0]**2
assert prob[0] < 1e-6 and prob[-1] < 1e-6
iso_curve = CubicSpline(bonds, mean(np.array(par), np.array(perp)))
iso_vib = prob @ iso_curve(fine)
print(f"lowest grid energy at {fine[np.argmin(potential)] * a0 * 1e9:.4f} nm")
print(f"mean bond in zero-point state: {prob @ fine * a0 * 1e9:.4f} nm")
print(f"zero-point change of orientation mean: "
      f"{100 * (iso_vib / iso - 1):.2f} %")
field = 5e8 / au_field
nonlinear = gamma * field**2 / (6 * mol["parallel"]["alpha"])
print(f"nonlinear part of parallel dipole at 5 MV/cm: "
      f"{100 * nonlinear:.5f} %")


# ---------- what a shortfall of alpha does to a film's permittivity -------
def permittivity(k, shortfall):
    y = (k - 1) / (k + 2) * (1 - shortfall)
    return (1 + 2 * y) / (1 - y)


k_film = 2.0
slope = (permittivity(k_film, -1e-5) - permittivity(k_film, 1e-5)) / 2e-5
assert abs(slope - (k_film - 1) * (k_film + 2) / 3) < 1e-6
print(f"film: electronic k {k_film:.1f}, k lost per unit shortfall {slope:.4f}")
for i, name in enumerate(("plain", "kinetic metric")):
    short = 1 - mean(first["parallel"][i], first["perpendicular"][i]) / iso
    print(f"level 1, {name}: shortfall {100 * short:.3f} %, "
          f"film k {permittivity(k_film, short):.4f}")
print("every check passed")
```

Output:

```
HYDROGEN ATOM, polarizability in units of 4 pi eps0 a0^3
moments mu0..mu3 (atomic units): 1 1/2 1/3 2/3
plain convergents 1, 2: 4.0000 4.1250
exact value: 4.5000
grid 0.100 a0: limit 4.5016, plain level 3 4.1990, levels to 1%: 15
grid 0.050 a0: limit 4.5004, plain level 3 4.1622, levels to 1%: 27
grid 0.025 a0: limit 4.5001, plain level 3 4.1437, levels to 1%: 52
kinetic metric, convergents 1, 2: 4.4546 4.5001
kinetic metric, lowest eigenvalues: 0.5 0.6666 0.75
H2+ MOLECULE, polarizability in 1e-41 C m^2/V
bond length: 0.106 nm
electronic energy: -29.98305 eV
parallel: direct solve 8.40898
  finite field 8.40898, Gaussian basis 8.4118
  mean square coordinate: 0.003118 nm^2
  kinetic metric: lambda_min 0.2070, rho 0.3746
  level: plain (in this basis), kinetic metric, upper bound
  1: 8.17672 6.97601 9.47370
  2: 8.28751 8.40159 8.42652
  3: 8.31099 8.40895 8.40906
  4: 8.34853 8.40898 8.40899
  5: 8.36451 8.40898 8.40898
  levels to 0.1% in this basis: plain 10, kinetic metric 2
perpendicular: direct solve 2.90379
  finite field 2.90379, Gaussian basis 2.8947
  mean square coordinate: 0.001799 nm^2
  kinetic metric: lambda_min 0.4211, rho 0.2129
  level: plain (in this basis), kinetic metric, upper bound
  1: 2.72143 2.87243 2.91684
  2: 2.78728 2.90374 2.90382
  3: 2.81242 2.90379 2.90379
  4: 2.83266 2.90379 2.90379
  5: 2.85230 2.90379 2.90379
  levels to 0.1% in this basis: plain 12, kinetic metric 2
orientation mean: 4.7389 (1e-41 C m^2/V)
orientation mean as volume: 0.4259 angstrom^3
lowest grid energy at 0.1056 nm
mean bond in zero-point state: 0.1092 nm
zero-point change of orientation mean: 10.27 %
nonlinear part of parallel dipole at 5 MV/cm: -0.00013 %
film: electronic k 2.0, k lost per unit shortfall 1.3333
level 1, plain: shortfall 4.199 %, film k 1.9448
level 1, kinetic metric: shortfall 10.521 %, film k 1.8645
every check passed
```
